# How metal-ligand covalency limits the gap opening in DFT+U: test program

```python
# DFT+U gap opening in a p-d model (energies in eV).
# Per spin H0 = [[D,-t],[-t,0]] in the basis (d,p); H0 is frozen.
# E[g] = Tr(H0 g) + (U/2) Tr[n(1-n)], n = d block of density matrix g, eigenvalues lam.
# Channel with d level x: R = sqrt(x^2/4+t^2), antibonding d weight w(x) = 1/2 + x/(4R).
# Results under test:
#  first order: dEg = U[wm(lam_v-lam_c) + (w_c-w_v)(1/2-lam_m)], wm, lam_m = means
#  3 electrons, exact: Eg = U*wbar*(lam_up-lam_dn), wbar = mean of w over [x_up,x_dn]
#  2 electrons: dEg = U(1-2 lam0)^2/2 at first order, always below U/2
# Reference road: minimise E over general non-collinear determinants, then diagonalise.
import numpy as np
from scipy.optimize import minimize, brentq
from scipy.integrate import quad
from scipy.constants import physical_constants

HA = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(7)

def h0(D, t, B=0.0):  # basis d_up, d_dn, p_up, p_dn; B = exchange splitting of d
    return np.kron([[D, -t], [-t, 0.0]], np.eye(2)) + np.diag([-B/2, B/2, 0, 0])
def energy(H0, nd, U, g):
    n = g[:nd, :nd]
    return float(np.real(np.trace(H0 @ g) + 0.5*U*np.trace(n - n @ n)))
def ham(H0, nd, U, g):
    H = H0.astype(complex)
    H[:nd, :nd] += U*(0.5*np.eye(nd) - g[:nd, :nd])
    return H
def scf(H0, nd, U, occ, g):
    for _ in range(5000):
        e, v = np.linalg.eigh(ham(H0, nd, U, g))
        new = (v*np.asarray(occ, float)) @ v.conj().T
        done = np.abs(new - g).max() < 1e-13
        g = new
        if done:
            break
    e, v = np.linalg.eigh(ham(H0, nd, U, g))
    return e, v, g
def ground(H0, U, N, starts=8):
    k = min(N, 4 - N)
    def dm(p):
        X = (p[:4*k] + 1j*p[4*k:]).reshape(4, k)
        P = X @ np.linalg.solve(X.conj().T @ X, X.conj().T)
        return P if k == N else np.eye(4) - P
    runs = [minimize(lambda p: energy(H0, 2, U, dm(p)), rng.normal(size=8*k),
                     method='BFGS', options={'gtol': 1e-6}) for _ in range(starts)]
    best = min(runs, key=lambda r: r.fun)
    e, v, g = scf(H0, 2, U, [1]*N + [0]*(4 - N), dm(best.x))
    assert abs(energy(H0, 2, U, g) - best.fun) < 1e-5  # polish stays at the minimum
    return e, v, g
def dweight(v, k, nd=2):
    return float(np.sum(np.abs(v[:nd, k])**2))
def two_level(x, t):  # numerical: levels and antibonding d weight
    e, v = np.linalg.eigh(np.array([[x, -t], [-t, 0.0]]))
    return e, v[0, 1]**2

R = lambda x, t: np.sqrt(x*x/4 + t*t)
w = lambda x, t: 0.5 + x/(4*R(x, t))
def lam_sc(D, t, U):
    return brentq(lambda l: 1 - w(D + U*(0.5 - l), t) - l, 0, 0.5, xtol=1e-15)
def formula3(D, t, U):
    l = lam_sc(D, t, U)
    xu, xd = D - U/2, D + U*(0.5 - l)
    wbar = 0.5 + (xu + xd)/(4*(R(xu, t) + R(xd, t)))
    return U*wbar*(1 - l), l, xu, xd, wbar

# potential = functional derivative; concavity of E
def herm(n):
    a = rng.normal(size=(n, n)) + 1j*rng.normal(size=(n, n))
    return (a + a.conj().T)/2
for _ in range(5):
    g, dg, H, s = herm(4), herm(4), h0(3, 2), 1e-5
    fd = (energy(H, 2, 4, g + s*dg) - energy(H, 2, 4, g - s*dg))/(2*s)
    assert abs(fd - np.trace(ham(H, 2, 4, g) @ dg).real) < 1e-7
    assert energy(H, 2, 4, (g + dg)/2) > (energy(H, 2, 4, g) + energy(H, 2, 4, dg))/2

# channel identities against numerical diagonalisation
for x in (-3.0, -0.4, 0.7, 4.5):
    for t in (0.6, 2.0):
        s = 1e-3
        (em, wm_), (e0, w0_), (ep, wp_) = [two_level(x + d, t) for d in (-s, 0, s)]
        assert abs(w0_ - w(x, t)) < 1e-12 and e0[1] > 0 > e0[0]
        assert abs((ep[1] - em[1])/(2*s) - w(x, t)) < 1e-6
        assert abs((wp_ - wm_)/(2*s) - t*t/(4*R(x, t)**3)) < 1e-6
        assert (wp_ - 2*w0_ + wm_)*x < 0

# general first-order shift in a random 3d+3p spinless model
for _ in range(4):
    Q = np.linalg.qr(rng.normal(size=(6, 6)))[0]
    H = (Q*np.arange(6.0)) @ Q.T
    occ = [1, 1, 1, 0, 0, 0]
    g0 = Q[:, :3] @ Q[:, :3].T
    lam, phi = np.linalg.eigh(g0[:3, :3])
    pred = np.sum((0.5 - lam)*((phi.T @ Q[:3, 3])**2 - (phi.T @ Q[:3, 2])**2))
    ep, em = scf(H, 3, 1e-4, occ, g0)[0], scf(H, 3, -1e-4, occ, g0)[0]
    assert abs(((ep[3] - ep[2]) - (em[3] - em[2]))/2e-4 - pred) < 1e-6

# number of self-consistent roots
def roots(D, t, U, top):
    ls = np.linspace(0, top, 1500)
    f = np.array([1 - two_level(D + U*(0.5 - l), t)[1] - l for l in ls])
    return int(np.sum(f[1:]*f[:-1] < 0))
assert roots(0.5, 0.5, 8, 1) == 3 and roots(0.5, 0.5, 8, 0.5) == 1
assert roots(0.05, 1, 3.9, 1) == 1 and roots(3, 2, 4, 1) == 1

# exact three-electron result and bounds
def check3(D, t, U, starts=8):
    e, v, g = ground(h0(D, t), U, 3, starts)
    gap, lam = e[3] - e[2], np.linalg.eigvalsh(g[:2, :2])
    f, l, xu, xd, wbar = formula3(D, t, U)
    wu, wd = dweight(v, 2), dweight(v, 3)
    assert abs(gap - f) < 1e-8 and abs(lam[0] - l) < 1e-8 and abs(lam[1] - 1) < 1e-8
    assert abs(wu - w(xu, t)) < 1e-7 and abs(lam[1] - lam[0] - wd) < 1e-8
    assert U*wu*wd < gap < U*wd**2 < U
    return gap, e, g, lam, wu, wd
check3(0.5, 0.5, 8, 14)
for _ in range(6):
    check3(rng.uniform(0.5, 4), rng.uniform(0.5, 3), rng.uniform(1, 8))
mott, ct, cov = check3(3, 0.01, 4)[0], check3(1, 0.01, 8, 14)[0], check3(3, 200, 4)[0]
assert abs(mott - 4) < 1e-3 and abs(ct - 5) < 1e-3 and abs(cov/4 - 0.25) < 0.01

# worked example
D, t, U, B = 3.0, 2.0, 4.0, 1.0
H = h0(D, t)
gap, e, g3, lam, wu, wd = check3(D, t, U)
f, l, xu, xd, wbar = formula3(D, t, U)
wq = quad(lambda x: two_level(x, t)[1], xu, xd)[0]/(xd - xu)
assert abs(wq - wbar) < 1e-9
w0 = w(D, t)
gs = lambda u: np.diff(ground(H, u, 3, 2)[0])[2]/u
slope = 2*gs(1e-3) - gs(2e-3)
assert abs(slope - w0**2) < 1e-5
E3, dl = energy(H, 2, U, g3), 1e-4
Ef = lambda occ: energy(H, 2, U, scf(H, 2, U, occ, g3)[2])
mu_p = (-3*E3 + 4*Ef([1, 1, 1, dl]) - Ef([1, 1, 1, 2*dl]))/(2*dl)
mu_m = (3*E3 - 4*Ef([1, 1, 1 - dl, 0]) + Ef([1, 1, 1 - 2*dl, 0]))/(2*dl)
assert abs(mu_p - mu_m - gap) < 1e-6
Eunp = energy(H, 2, U, scf(H, 2, U, [1, 1, .5, .5], 0.75*np.eye(4))[2])
assert Eunp > E3 + 1e-3

def slopeU(Hx, N):
    occ = [1]*N + [0]*(4 - N)
    g0 = scf(Hx, 2, 0.0, occ, np.eye(4))[2]
    a, b = scf(Hx, 2, 1e-4, occ, g0)[0], scf(Hx, 2, -1e-4, occ, g0)[0]
    return ((a[N] - a[N-1]) - (b[N] - b[N-1]))/2e-4
wv, wc = w(D - B/2, t), w(D + B/2, t)
lv, lc = 1.0, 1 - wc
term1, term2 = (wv + wc)/2*(lv - lc), (wc - wv)*(0.5 - (lv + lc)/2)
sB = slopeU(h0(D, t, B), 3)
assert abs(sB - term1 - term2) < 1e-6 and abs(sB - term1) > 1e-3

# closed shell
s2 = slopeU(H, 2)
assert abs(s2 - (1 - 2*(1 - w0))**2/2) < 1e-6
def check2(D_, t_, U_):
    e2, _, g2 = ground(h0(D_, t_), U_, 2, 6)
    op = e2[2] - e2[1] - np.diff(two_level(D_, t_)[0])[0]
    x = D_ + U_*(0.5 - lam_sc(D_, t_, U_))
    assert abs(op - 2*(R(x, t_) - R(D_, t_))) < 1e-8 and 0 < op < U_/2
    return op, e2, g2
check2(3, 0.3, 4); check2(1, 1.5, 5)
op2, e2, g2 = check2(D, t, U)
ez = ground(h0(0, t), U, 2, 4)[0]
assert abs(ez[2] - ez[1] - 2*t) < 1e-8
E2, E4 = energy(H, 2, U, g2), energy(H, 2, U, np.eye(4))
assert abs(E2 + E4 - 2*E3) < 1e-8

print(f"inputs: Delta = {D} eV, t = {t} eV, U = {U} eV ({U/HA:.4f} Ha)")
print(f"U=0: R0 = {R(D,t):.4f} eV, w0 = {w0:.4f}, lam0 = {1-w0:.4f}")
print("three electrons")
print(f"slope w0^2 = {w0**2:.4f}, numerical dEg/dU = {slope:.4f}")
print(f"first-order gap = {U*w0**2:.4f} eV")
print(f"lam_up = {lam[1]:.4f}, lam_dn = {lam[0]:.4f}, difference = {lam[1]-lam[0]:.4f}")
print(f"x_up = {xu:.4f} eV, x_dn = {xd:.4f} eV")
print(f"R_up = {R(xu,t):.4f} eV, R_dn = {R(xd,t):.4f} eV")
print("levels (eV): " + ", ".join(f"{a:.4f}" for a in e))
print(f"w_up = {wu:.4f}, w_dn = {wd:.4f}, wbar = {wbar:.4f} (quadrature {wq:.4f})")
print(f"gap from minimisation = {gap:.4f} eV = {gap/HA:.5f} Ha")
print(f"gap from formula = {f:.4f} eV, gap/U = {gap/U:.4f}")
print(f"bounds: {U*wu*wd:.4f} eV < gap < {U*wd**2:.4f} eV")
print(f"dE/dN below = {mu_m:.4f} eV, above = {mu_p:.4f} eV, jump = {mu_p-mu_m:.4f} eV")
print(f"E(3) = {E3:.4f} eV, unpolarised fractional state = {Eunp:.4f} eV")
print(f"E(2) = {E2:.4f} eV, E(4) = {E4:.4f} eV, |E2+E4-2E3| = {abs(E2+E4-2*E3):.4f} eV")
print("scan in t: t (eV), w0^2, lam_up-lam_dn, wbar, gap (eV), gap/U")
prev = U
for tt in (0.25, 0.5, 1.0, 2.0, 3.0, 4.0):
    gg, _, _, ll, _, _ = check3(D, tt, U, 4)
    assert gg < prev
    prev = gg
    print(f"  {tt:.2f}  {w(D,tt)**2:.4f}  {ll[1]-ll[0]:.4f}  {formula3(D,tt,U)[4]:.4f}"
          f"  {gg:.4f}  {gg/U:.4f}")
print(f"limit Delta=3, t=0.01, U=4 eV: gap = {mott:.4f} eV")
print(f"limit Delta=1, t=0.01, U=8 eV: gap = {ct:.4f} eV")
print(f"limit Delta=3, t=200, U=4 eV: gap/U = {cov/4:.4f}")
print(f"roots on [0,1] for Delta=0.5, t=0.5, U=8 eV: {roots(0.5,0.5,8,1)}")
print(f"exchange splitting B = {B} eV: w_v = {wv:.4f}, w_c = {wc:.4f}, lam_c = {lc:.4f}")
print(f"term1 = {term1:.4f}, term2 = {term2:.4f}, sum = {term1+term2:.4f}, numerical = {sB:.4f}")
print("two electrons")
print(f"slope dEg/dU = {s2:.4f}, first-order opening = {U*s2:.4f} eV")
print(f"gap at U=0 = {2*R(D,t):.4f} eV, gap at U = {e2[2]-e2[1]:.4f} eV")
print(f"opening = {op2:.4f} eV = {op2/HA:.5f} Ha, opening/U = {op2/U:.4f}")
print(f"Delta=0: gap at U = {ez[2]-ez[1]:.4f} eV, 2t = {2*t:.4f} eV")
print("every check passed")
```

Output:

```
inputs: Delta = 3.0 eV, t = 2.0 eV, U = 4.0 eV (0.1470 Ha)
U=0: R0 = 2.5000 eV, w0 = 0.8000, lam0 = 0.2000
three electrons
slope w0^2 = 0.6400, numerical dEg/dU = 0.6400
first-order gap = 2.5600 eV
lam_up = 1.0000, lam_dn = 0.1265, difference = 0.8735
x_up = 1.0000 eV, x_dn = 4.4939 eV
R_up = 2.0616 eV, R_dn = 3.0081 eV
levels (eV): -1.5616, -0.7612, 2.5616, 5.2551
w_up = 0.6213, w_dn = 0.8735, wbar = 0.7709 (quadrature 0.7709)
gap from minimisation = 2.6935 eV = 0.09899 Ha
gap from formula = 2.6935 eV, gap/U = 0.6734
bounds: 2.1707 eV < gap < 3.0519 eV
dE/dN below = 2.5616 eV, above = 5.2551 eV, jump = 2.6935 eV
E(3) = 2.2708 eV, unpolarised fractional state = 2.9537 eV
E(2) = -1.4583 eV, E(4) = 6.0000 eV, |E2+E4-2E3| = 0.0000 eV
scan in t: t (eV), w0^2, lam_up-lam_dn, wbar, gap (eV), gap/U
  0.25  0.9864  0.9975  0.9883  3.9435  0.9859
  0.50  0.9493  0.9901  0.9603  3.8033  0.9508
  1.00  0.8391  0.9622  0.8909  3.4290  0.8573
  2.00  0.6400  0.8735  0.7709  2.6935  0.6734
  3.00  0.5236  0.7837  0.6920  2.1695  0.5424
  4.00  0.4564  0.7178  0.6437  1.8481  0.4620
limit Delta=3, t=0.01, U=4 eV: gap = 3.9999 eV
limit Delta=1, t=0.01, U=8 eV: gap = 5.0000 eV
limit Delta=3, t=200, U=4 eV: gap/U = 0.2531
roots on [0,1] for Delta=0.5, t=0.5, U=8 eV: 3
exchange splitting B = 1.0 eV: w_v = 0.7650, w_c = 0.8293, lam_c = 0.1707
term1 = 0.6610, term2 = -0.0055, sum = 0.6555, numerical = 0.6555
two electrons
slope dEg/dU = 0.1800, first-order opening = 0.7200 eV
gap at U=0 = 5.0000 eV, gap at U = 6.0163 eV
opening = 1.0163 eV = 0.03735 Ha, opening/U = 0.2541
Delta=0: gap at U = 4.0000 eV, 2t = 4.0000 eV
every check passed
```
